# Variational energy of a linearized partial wave with prescribed logarithmic derivative: a program that tests the result

```python
"""Variational energy of a linearized partial wave with prescribed boundary slope.

Result under test: inside a sphere of radius s the trial function
    Phi = phi + omega*phidot,   s*Phi'(s)/Phi(s) = D,
has the energy E_var = E_nu + omega/(1 + p*omega**2), and
    E_var - E = (1/2)<phidot|phiddot> (E - E_nu)**4 + higher orders,
where E is the exact energy with the same logarithmic derivative D.
phi      normalized radial solution at the expansion energy E_nu
phidot   its first energy derivative, phiddot its second; p = <phidot|phidot>
omega    mixing coefficient fixed by D
Energies are in eV and lengths in nm. A radial function f is stored as the two
rows f and r*f' on the quadrature nodes; the last node is r = s with weight 0.
"""
import numpy as np
from numpy.polynomial import polynomial as poly
from scipy import constants as const
from scipy.linalg import eigh
from scipy.special import eval_jacobi

KIN = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/2m, eV nm^2
L = 2
RADIUS = 0.15
DEPTH = 100.0
RANGE = 0.10
E_NU = -1.0
E_NU_HIGH = 60.0

nodes, weights = np.polynomial.legendre.leggauss(60)
t = np.append((nodes + 1) / 2, 1.0)
dr = RADIUS * np.append(weights / 2, 0.0)
r = RADIUS * t
x = t**2
potential = -DEPTH * np.exp(-(r / RANGE)**2)


def inner(f, g):
    return np.sum(dr * r**2 * f[0] * g[0])


def logder(f):
    return f[1, -1] / f[0, -1]


def energy_form(f):
    """<f|H|f> from the gradient form of the kinetic energy and its surface term."""
    volume = np.sum(dr * (KIN * (f[1]**2 + L * (L + 1) * f[0]**2)
                          + potential * r**2 * f[0]**2))
    return volume - KIN * RADIUS * f[0, -1] * f[1, -1]


def raw_solutions(energy, terms=70):
    """Regular solution and two energy derivatives as power series in (r/s)^2."""
    v = np.zeros(terms)
    v[0] = -DEPTH
    for j in range(1, terms):
        v[j] = -v[j - 1] * (RADIUS / RANGE)**2 / j
    a = np.zeros((3, terms))
    a[0, 0] = 1.0
    for k in range(terms - 1):
        for d in range(3):
            source = np.dot(v[:k + 1], a[d, k::-1]) - energy * a[d, k]
            if d > 0:
                source -= d * a[d - 1, k]
            a[d, k + 1] = (RADIUS**2 / KIN * source
                           / ((k + 1) * (4 * k + 4 * L + 6)))
    result = []
    for c in a:
        g = poly.polyval(x, c)
        gx = poly.polyval(x, poly.polyder(c))
        result.append(np.array([t**L * g, t**L * (L * g + 2 * x * gx)]))
    return result


def partial_wave(energy):
    """Normalized phi, its first and second energy derivatives, and p."""
    f0, f1, f2 = raw_solutions(energy)
    c = inner(f0, f0)**-0.5
    phi = c * f0
    q = inner(phi, c * f1)
    dot = c * f1 - q * phi
    p = inner(dot, dot)
    ddot = c * f2 - 2 * q * dot
    ddot = ddot - (p + inner(phi, ddot)) * phi
    return phi, dot, ddot, p


def mixing(D, phi, dot):
    return (-phi[0, -1] / dot[0, -1]
            * (D - logder(phi)) / (D - logder(dot)))


def boundary_spectrum(D, size=16):
    """Exact levels for prescribed D by diagonalization in a polynomial basis."""
    b, y = L + 0.5, 2 * x - 1
    value, slope = [], []
    for n in range(size):
        f = eval_jacobi(n, 0, b, y)
        df = np.zeros_like(y)
        if n > 0:
            df = (n + b + 1) / 2 * eval_jacobi(n - 1, 1, b + 1, y)
        value.append(t**L * f)
        slope.append(t**L * (L * f + 4 * x * df))
    value, slope = np.array(value), np.array(slope)
    overlap = (value * dr * r**2) @ value.T
    ham = (slope * dr * KIN) @ slope.T
    ham += (value * dr * (KIN * L * (L + 1) + r**2 * potential)) @ value.T
    ham -= KIN * RADIUS * D * np.outer(value[:, -1], value[:, -1])
    levels, vectors = eigh(ham, overlap)
    return levels, value[:, -1] @ vectors


def errors(eps, e_nu, wave):
    """Errors of omega and of omega/(1+p omega^2) at exact energy e_nu + eps."""
    phi, dot, _, p = wave
    om = mixing(logder(partial_wave(e_nu + eps)[0]), phi, dot)
    return om - eps, om / (1 + p * om**2) - eps


wave = partial_wave(E_NU)
phi, dot, ddot, p = wave
D_nu, D_dot = logder(phi), logder(dot)
c4 = 0.5 * inner(dot, ddot)

# Energy derivatives against finite differences of the normalized solutions.
h = 0.05
plus, minus = partial_wave(E_NU + h), partial_wave(E_NU - h)
for order in (0, 1):
    difference = (plus[order] - minus[order]) / (2 * h) - wave[order + 1]
    scale = inner(wave[order + 1], wave[order + 1])
    assert np.sqrt(inner(difference, difference) / scale) < 1e-4

# Surface relations of phi with phidot and with phiddot.
wronskian = KIN * RADIUS * phi[0, -1] * dot[0, -1] * (D_nu - D_dot)
assert abs(wronskian - 1) < 1e-9
second = KIN * RADIUS * (phi[1, -1] * ddot[0, -1] - phi[0, -1] * ddot[1, -1])
assert abs(second) < 1e-9

# Spectral sums for p and for the fourth-order coefficient.
levels, surface = boundary_spectrum(D_nu)
assert abs(levels[0] - E_NU) < 1e-7
ratio = (surface[1:] / surface[0])**2
gaps = levels[1:] - levels[0]
p_sum, c4_sum = np.sum(ratio / gaps**2), np.sum(ratio / gaps**3)
assert abs(p_sum / p - 1) < 1e-6
assert abs(c4_sum / c4 - 1) < 1e-6

print(f"hbar^2/2m = {KIN:.7f} eV nm^2")
print(f"l = {L}, sphere radius s = {RADIUS:.2f} nm")
print(f"well depth = {DEPTH:.1f} eV, well range = {RANGE:.2f} nm")
print(f"E_nu = {E_NU:.1f} eV")
print(f"phi(s) = {phi[0, -1]:.6f} nm^-3/2")
print(f"phidot(s) = {dot[0, -1]:.6f} eV^-1 nm^-3/2")
print(f"D of phi = {D_nu:.6f}, D of phidot = {D_dot:.6f}")
print(f"surface relation of phi and phidot (should be 1) = {wronskian:.9f}")
print(f"p by quadrature = {p:.6e} eV^-2, by level sum = {p_sum:.6e} eV^-2")
print(f"quartic coefficient by quadrature = {c4:.6e} eV^-3")
print(f"quartic coefficient by level sum = {c4_sum:.6e} eV^-3")
print(f"next level at the same D lies higher by {gaps[0]:.4f} eV")

# Prescribed D: energy expectation by quadrature and exact level.
print("Prescribed D: energies in eV")
print("  D   omega      E_nu+omega  E_var      exact E")
for D in (0.0, -3.0, -6.0):
    om = mixing(D, phi, dot)
    trial = phi + om * dot
    e_var = E_NU + om / (1 + p * om**2)
    exact = boundary_spectrum(D)[0][0]
    assert abs(logder(trial) - D) < 1e-9
    assert abs(energy_form(trial) / inner(trial, trial) - e_var) < 1e-8
    assert e_var > exact - 1e-7
    print(f"{D:4.0f} {om:10.6f} {E_NU + om:11.6f} {e_var:10.6f} {exact:10.6f}")
    print(f"     errors: E_nu+omega {E_NU + om - exact:.3e} eV,"
          f" E_var {e_var - exact:.3e} eV")

# Largest energy shift that the estimate can give.
peak = phi + dot / np.sqrt(p)
window = energy_form(peak) / inner(peak, peak) - E_NU
assert abs(window - 1 / (2 * np.sqrt(p))) < 1e-7
for scale in (0.5, 0.9, 1.1, 2.0):
    other = phi + scale * dot / np.sqrt(p)
    assert energy_form(other) / inner(other, other) - E_NU < window
print(f"largest possible E_var - E_nu = {window:.4f} eV")

# Prescribed exact energy: symmetry relation and exact error identity.
print("Prescribed eps = E - E_nu: errors in eV")
print(" eps    D          omega-eps    E_var-E      quartic term")
for eps in (-4.0, -2.0, -1.0, 1.0, 2.0, 4.0):
    psi = partial_wave(E_NU + eps)[0]
    D = logder(psi)
    om = mixing(D, phi, dot)
    trial = phi + om * dot
    assert abs(boundary_spectrum(D)[0][0] - E_NU - eps) < 1e-7
    assert abs(om * inner(psi, phi) - eps * inner(psi, trial)) < 1e-9
    error_omega, error_var = errors(eps, E_NU, wave)
    chi = trial - psi
    identity = ((energy_form(chi) - (E_NU + eps) * inner(chi, chi))
                / inner(trial, trial))
    assert abs(identity - error_var) < 1e-9
    print(f"{eps:4.0f} {D:10.6f} {error_omega:12.4e} {error_var:12.4e}"
          f" {c4 * eps**4:12.4e}")

# Powers of the leading errors, on each side of E_nu separately.
for sign in (-1, 1):
    small = errors(sign * 0.25, E_NU, wave)
    large = errors(sign * 0.50, E_NU, wave)
    powers = [np.log2(large[i] / small[i]) for i in (0, 1)]
    assert abs(powers[0] - 3) < 0.1 and abs(powers[1] - 4) < 0.1
    side = "above" if sign > 0 else "below"
    print(f"error powers {side} E_nu: omega {powers[0]:.4f}, E_var {powers[1]:.4f}")

# Leading coefficients from the errors at eps = +0.5 and -0.5 eV.
up, down = errors(0.5, E_NU, wave), errors(-0.5, E_NU, wave)
p_fit = (up[0] - down[0]) / (2 * 0.5**3)
c4_fit = (up[1] + down[1]) / (2 * 0.5**4)
assert abs(p_fit / p - 1) < 0.02 and abs(c4_fit / c4 - 1) < 0.02
print(f"cubic coefficient from omega errors = {p_fit:.5e} eV^-2")
print(f"quartic coefficient from E_var errors = {c4_fit:.5e} eV^-3")

# The same fourth-order law with the expansion energy on a higher branch.
high = partial_wave(E_NU_HIGH)
c4_high = 0.5 * inner(high[1], high[2])
levels_high = boundary_spectrum(logder(high[0]))[0]
branch = int(np.argmin(abs(levels_high - E_NU_HIGH)))
assert branch >= 1 and abs(levels_high[branch] - E_NU_HIGH) < 1e-6
up, down = errors(0.5, E_NU_HIGH, high), errors(-0.5, E_NU_HIGH, high)
c4_high_fit = (up[1] + down[1]) / (2 * 0.5**4)
assert abs(c4_high_fit - c4_high) < 0.01 * high[3]**1.5
assert max(abs(up[1]), abs(down[1])) < 0.1 * high[3] * 0.5**3
print(f"higher branch: E_nu = {E_NU_HIGH:.1f} eV, levels below it = {branch}")
print(f"higher branch: D of phi = {logder(high[0]):.5f}, p = {high[3]:.5e} eV^-2")
print(f"higher branch: quartic coefficient = {c4_high:.5e} eV^-3")
print(f"higher branch: rough value from E_var errors, limited by numerical error = {c4_high_fit:.5e} eV^-3")

print("success")
```

Running it gives:

```
hbar^2/2m = 0.0380998 eV nm^2
l = 2, sphere radius s = 0.15 nm
well depth = 100.0 eV, well range = 0.10 nm
E_nu = -1.0 eV
phi(s) = 22.367500 nm^-3/2
phidot(s) = -1.328066 eV^-1 nm^-3/2
D of phi = -1.474142, D of phidot = 4.416312
surface relation of phi and phidot (should be 1) = 1.000000000
p by quadrature = 6.861125e-04 eV^-2, by level sum = 6.861125e-04 eV^-2
quartic coefficient by quadrature = 1.214380e-05 eV^-3
quartic coefficient by level sum = 1.214380e-05 eV^-3
next level at the same D lies higher by 50.8774 eV
Prescribed D: energies in eV
  D   omega      E_nu+omega  E_var      exact E
   0  -5.621827   -6.621827  -6.502507  -6.514877
     errors: E_nu+omega -1.069e-01 eV, E_var 1.237e-02 eV
  -3   3.465165    2.465165   2.436851   2.435282
     errors: E_nu+omega 2.988e-02 eV, E_var 1.569e-03 eV
  -6   7.317872    6.317872   6.058526   6.033738
     errors: E_nu+omega 2.841e-01 eV, E_var 2.479e-02 eV
largest possible E_var - E_nu = 19.0885 eV
Prescribed eps = E - E_nu: errors in eV
 eps    D          omega-eps    E_var-E      quartic term
  -4  -0.334207  -4.1448e-02   3.3409e-03   3.1088e-03
  -2  -0.847415  -5.3158e-03   2.0173e-04   1.9430e-04
  -1  -1.143789  -6.7465e-04   1.2379e-05   1.2144e-05
   1  -1.846240   6.9898e-04   1.1901e-05   1.2144e-05
   2  -2.270459   5.7072e-03   1.8637e-04   1.9430e-04
   4  -3.337753   4.7843e-02   2.8429e-03   3.1088e-03
error powers below E_nu: omega 2.9939, E_var 4.0065
error powers above E_nu: omega 3.0066, E_var 3.9924
cubic coefficient from omega errors = 6.86288e-04 eV^-2
quartic coefficient from E_var errors = 1.21426e-05 eV^-3
higher branch: E_nu = 60.0 eV, levels below it = 1
higher branch: D of phi = -4.17823, p = 2.88629e-04 eV^-2
higher branch: quartic coefficient = -9.38912e-07 eV^-3
higher branch: rough value from E_var errors, limited by numerical error = -9.52355e-07 eV^-3
success
```
